# Arrhenius Reaction in a Linear Ramp: E2 and the Peak Formula: verification in Python

```python
"""Arrhenius reaction accumulated in a linear temperature ramp from 0 K.

Result under test, for rate k(T) = A exp(-E/(kB T)) and T = beta*t up to Tp:
    integral of k dt = (A Tp/beta) E2(x),   x = E/(kB Tp),
    = k(Tp) * kB Tp^2/(beta E) * (1 - 2/x + R),   0 < R < 6/x^2.
E: activation energy (eV), beta: ramp rate (K/s), Tp: peak temperature (K),
E2: exponential integral of order 2. For diffusion k is the diffusivity D.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn

KB = constants.k / constants.e          # eV/K
CM2_TO_NM2 = 1e14


def integrate(function, start, stop, breaks):
    return quad(function, start, stop, points=breaks, limit=400,
                epsabs=0, epsrel=1e-10)[0]


# --- Exact form: time quadrature against the exponential integral ---
for energy, top, rate in [(3.5, 1323.0, 250.0), (1.0, 600.0, 10.0),
                          (0.3, 900.0, 1000.0)]:
    t_end = top / rate
    direct = integrate(lambda t: np.exp(-energy / (KB * rate * t)), 0, t_end,
                       [0.5 * t_end, 0.8 * t_end, 0.95 * t_end])
    formula = top / rate * expn(2, energy / (KB * top))
    assert abs(direct / formula - 1) < 1e-8


# --- Correction factor from the defining integral over y = T/Tp ---
def factor_by_quadrature(x):
    breaks = [x / (x + 40), x / (x + 10), x / (x + 2)]
    return x * integrate(lambda y: np.exp(x - x / y), 0, 1, breaks)


for x in [3.0, 8.0, 20.0, 30.0, 60.0, 400.0]:
    remainder = factor_by_quadrature(x) - (1 - 2 / x)
    assert 0 < remainder < 6 / x**2
    assert abs(remainder - 6 * np.exp(x) * expn(4, x) / x) < 1e-8
for x in [50.0, 100.0, 400.0]:
    coefficient = x * (1 - factor_by_quadrature(x))
    assert 2 - 6 / x < coefficient < 2 - 6 / x + 24 / x**2

# Curvature of 1/T below the peak supplies the whole first correction.
xs, ys = sp.symbols("x y", positive=True)
curvature_term = sp.integrate(xs * ys**2 * sp.exp(-xs * ys), (ys, 0, sp.oo))
assert sp.simplify(curvature_term - 2 / xs**2) == 0

# --- Example: boron marker in silicon, lamp spike anneal (rough values) ---
D0, E = 1.0, 3.5                        # cm2/s, eV
TP, UP, DOWN = 1323.0, 250.0, 75.0      # K, K/s, K/s
SIGMA0 = 3.0                            # nm, initial marker width
x_peak = E / (KB * TP)


def diffusivity(temperature):           # nm2/s
    return D0 * CM2_TO_NM2 * np.exp(-E / (KB * temperature))


def triangle(t):                        # t = 0 at the peak
    return TP + UP * t if t < 0 else TP - DOWN * t


d_peak = diffusivity(TP)
width = KB * TP**2 / E
slowness = 1 / UP + 1 / DOWN
t_leading = width * slowness
t_corrected = t_leading * (1 - 2 / x_peak)
t_up = TP / UP * expn(2, x_peak) * np.exp(x_peak)
t_down = TP / DOWN * expn(2, x_peak) * np.exp(x_peak)
t_exact = t_up + t_down
budget = d_peak * t_exact
budget_direct = integrate(lambda t: diffusivity(triangle(t)), -TP / UP,
                          TP / DOWN, [-1.0, -0.2, 0.0, 0.6, 3.0])
assert abs(budget_direct / budget - 1) < 1e-8
assert 0 < t_exact / t_leading - (1 - 2 / x_peak) < 6 / x_peak**2


# A heating ramp linear in 1/T, same slope at the peak, has no correction.
def inverse_ramp(s):                    # s = time before the peak
    return 1 / (1 / TP + UP * s / TP**2)


slope = (inverse_ramp(-1e-4) - inverse_ramp(1e-4)) / 2e-4
assert abs(slope / UP - 1) < 1e-5
scale = width / UP
t_inverse = integrate(lambda s: diffusivity(inverse_ramp(s)) / d_peak,
                      0, 50 * scale, [scale, 5 * scale])
assert abs(t_inverse / scale - 1) < 1e-8
assert t_up < t_inverse

# --- Marker broadening: finite-difference diffusion through the spike ---
sigma = np.sqrt(SIGMA0**2 + 2 * budget)
h, dt = 0.25, 0.002                     # nm, s
grid = np.arange(-30, 30 + h / 2, h)
profile = np.exp(-grid**2 / (2 * SIGMA0**2))
for step in range(3000):
    t_mid = -1.0 + (step + 0.5) * dt
    number = diffusivity(triangle(t_mid)) * dt / h**2
    profile[1:-1] += number * (profile[2:] - 2 * profile[1:-1] + profile[:-2])
peak_ratio_numeric = profile.max()
assert abs(peak_ratio_numeric / (SIGMA0 / sigma) - 1) < 0.005


# --- Sizes of neglected effects ---
def ramp_integral(temperature):
    return temperature * expn(2, E / (KB * temperature))


T_START = 873.0                         # K, real start and end of the ramps
missing = ramp_integral(T_START) / ramp_integral(TP)
top_100 = 1 - ramp_integral(TP - 100) / ramp_integral(TP)
leading_integral = TP / x_peak * np.exp(-x_peak)
t_imitate = brentq(lambda T: ramp_integral(T) / leading_integral - 1,
                   TP, TP + 50) - TP
T_ERROR = 3.0                           # K
error_effect = ramp_integral(TP + T_ERROR) / ramp_integral(TP) - 1

CAP = 0.5                               # s, duration of the parabolic cap
bend = (UP + DOWN) / CAP
cap_up, cap_down = UP / bend, DOWN / bend


def rounded(t):
    if t < -cap_up:
        return TP - bend * cap_up**2 / 2 + UP * (t + cap_up)
    if t > cap_down:
        return TP - bend * cap_down**2 / 2 - DOWN * (t - cap_down)
    return TP - bend * t**2 / 2


budget_rounded = integrate(lambda t: diffusivity(rounded(t)), -3, 10,
                           [-cap_up, 0.0, cap_down, 2.0])
assert budget_rounded > budget

N_MARKER = 1e18                         # cm-3
n_i = 3.9e16 * TP**1.5 * np.exp(-0.605 / (KB * TP))   # rough silicon fit
half = N_MARKER / (2 * n_i)
hole_factor = half + np.sqrt(half**2 + 1)

# Interstitials from an implant: surface absorbs, deep boundary reflects.
# The mode sum is the time integral of D_I*C_I per unit dose.
source, depth, length = 1.0, 3.0, 10.0
modes = (np.arange(40000) + 0.5) * np.pi / length
drained = np.sum(2 / length * np.sin(modes * source)
                 * np.sin(modes * depth) / modes**2)
assert abs(drained - min(source, depth)) < 1e-3
DOSE, RANGE_NM = 1e14, 20.0             # cm-2, nm
SI_DENSITY = 5e22                       # cm-3
transport = SI_DENSITY * 3e3 * np.exp(-4.95 / (KB * TP))  # D_I C_I*, rough
extra_budget = d_peak * DOSE * RANGE_NM * 1e-7 / transport

# --- Output ---
print(f"Diffusivity prefactor: {D0:.1f} cm2/s")
print(f"Activation energy E: {E:.2f} eV")
print(f"Peak temperature: {TP:.0f} K")
print(f"Heating rate: {UP:.0f} K/s")
print(f"Cooling rate: {DOWN:.0f} K/s")
print(f"Thermal energy kT at peak: {KB * TP:.5f} eV")
print(f"x = E/kT at peak: {x_peak:.3f} (no unit)")
print(f"Temperature width kT^2/E: {width:.2f} K")
print(f"First correction 2kT/E: {2 / x_peak:.5f} (no unit)")
print(f"Factor 1-2kT/E: {1 - 2 / x_peak:.5f} (no unit)")
print(f"Full factor x exp(x) E2(x): {t_exact / t_leading:.5f} (no unit)")
print(f"Remainder bound 6/x^2: {6 / x_peak**2:.5f} (no unit)")
print(f"Equivalent time, leading: {t_leading:.4f} s")
print(f"Equivalent time, corrected: {t_corrected:.4f} s")
print(f"Equivalent time, full integral: {t_exact:.4f} s")
print(f"  heating leg, full integral: {t_up:.4f} s")
print(f"  cooling leg, full integral: {t_down:.4f} s")
print(f"Error of leading formula: {100 * (t_leading / t_exact - 1):.2f} %")
print(f"Error of corrected formula: {100 * (t_corrected / t_exact - 1):.2f} %")
print(f"Heating leg, ramp linear in 1/T: {t_inverse:.4f} s")
print(f"Diffusivity at peak: {d_peak:.3f} nm2/s")
print(f"Diffusion budget: {budget:.3f} nm2")
print(f"Diffusion budget, converted: {budget / CM2_TO_NM2:.3e} cm2")
print(f"Marker sigma before: {SIGMA0:.2f} nm")
print(f"Marker sigma after: {sigma:.2f} nm")
print(f"Marker height ratio, formula: {SIGMA0 / sigma:.4f} (no unit)")
print(f"Marker height ratio, grid: {peak_ratio_numeric:.4f} (no unit)")
print(f"Budget share from top 100 K: {100 * top_100:.1f} %")
print(f"Peak error imitating the correction: {t_imitate:.2f} K")
print(f"Real start and end temperature: {T_START:.0f} K")
print(f"Budget share below that temperature: {missing:.2e} (no unit)")
print(f"Assumed peak temperature error: {T_ERROR:.0f} K")
print(f"Budget change from that error: {100 * error_effect:.1f} %")
print(f"Duration of rounded cap: {CAP:.1f} s")
print(f"Budget change from rounding, same peak temperature: {100 * (budget_rounded / budget - 1):.1f} %")
print(f"Marker boron concentration: {N_MARKER:.1e} cm-3")
print(f"Intrinsic carrier density at peak: {n_i:.2e} cm-3")
print(f"p/n_i at peak temperature, local neutrality: {hole_factor:.3f} (no unit)")
print(f"Nearby implant, released interstitials: {DOSE:.1e} cm-2")
print(f"Nearby implant, depth: {RANGE_NM:.0f} nm")
print(f"Interstitial transport D_I C_I*: {transport:.2e} cm-1 s-1")
print(f"Extra budget if that implant drains at the peak: {extra_budget:.1f} nm2")
print(f"Extra budget / intrinsic budget: {extra_budget / budget:.1f} (no unit)")
print("all good")
```

Running it gives:

```
Diffusivity prefactor: 1.0 cm2/s
Activation energy E: 3.50 eV
Peak temperature: 1323 K
Heating rate: 250 K/s
Cooling rate: 75 K/s
Thermal energy kT at peak: 0.11401 eV
x = E/kT at peak: 30.700 (no unit)
Temperature width kT^2/E: 43.09 K
First correction 2kT/E: 0.06515 (no unit)
Factor 1-2kT/E: 0.93485 (no unit)
Full factor x exp(x) E2(x): 0.94050 (no unit)
Remainder bound 6/x^2: 0.00637 (no unit)
Equivalent time, leading: 0.7470 s
Equivalent time, corrected: 0.6983 s
Equivalent time, full integral: 0.7025 s
  heating leg, full integral: 0.1621 s
  cooling leg, full integral: 0.5404 s
Error of leading formula: 6.33 %
Error of corrected formula: -0.60 %
Heating leg, ramp linear in 1/T: 0.1724 s
Diffusivity at peak: 4.648 nm2/s
Diffusion budget: 3.265 nm2
Diffusion budget, converted: 3.265e-14 cm2
Marker sigma before: 3.00 nm
Marker sigma after: 3.94 nm
Marker height ratio, formula: 0.7613 (no unit)
Marker height ratio, grid: 0.7614 (no unit)
Budget share from top 100 K: 93.0 %
Peak error imitating the correction: 2.49 K
Real start and end temperature: 873 K
Budget share below that temperature: 5.96e-08 (no unit)
Assumed peak temperature error: 3 K
Budget change from that error: 7.7 %
Duration of rounded cap: 0.5 s
Budget change from rounding, same peak temperature: 31.3 %
Marker boron concentration: 1.0e+18 cm-3
Intrinsic carrier density at peak: 9.31e+18 cm-3
p/n_i at peak temperature, local neutrality: 1.055 (no unit)
Nearby implant, released interstitials: 1.0e+14 cm-2
Nearby implant, depth: 20 nm
Interstitial transport D_I C_I*: 2.09e+07 cm-1 s-1
Extra budget if that implant drains at the peak: 44.5 nm2
Extra budget / intrinsic budget: 13.6 (no unit)
all good
```
